# Mean Core-Level Shift from Parabolic Depletion Bending with Exponential Photoelectron Escape: test program

```python
"""Mean core-level shift behind a metal/semiconductor interface.

Result under test, for parabolic depletion bending
    phi(z) = V (1 - z/W)^2  for 0 < z < W,  phi = 0 beyond,
and photoelectron weight exp(-z/L)/L:
    <phi> = V [1 - 2 r + 2 r^2 (1 - exp(-1/r))],   r = L/W.
V: band bending at the interface (eV), W: depletion width (nm),
L: escape length along the surface normal (nm), z: depth (nm).
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1

# ---------- inputs: rough typical values for NiSi on n-type Si ----------
temperature = 300.0          # K
barrier = 0.67               # eV
donors_cm3 = 1.0e18          # cm^-3
eps_rel = 11.7
mass_dos = 1.08              # density-of-states mass, all valleys, in m_e
mass_tunnel = 0.19           # light transverse mass, in m_e
donor_depth = 0.045          # eV below the conduction band
escape_soft, escape_hard, tilt_deg = 3.0, 10.0, 60.0
instrument_fwhm = 0.40       # eV, Gaussian
image_cutoff = 0.3           # nm, closest atom to the image plane
photon_energy, pair_energy = 6000.0, 3.6   # eV
flux_weak, flux_focused = 1.0e10, 1.0e15   # photons / (cm^2 s)

# ---------- derived material quantities ----------
q, eps = const.e, eps_rel * const.epsilon_0
kT = const.k * temperature / q
donors_nm3 = donors_cm3 * 1e-21
nc_cm3 = 2e-6 * (2 * np.pi * mass_dos * const.m_e * const.k
                 * temperature / const.h**2) ** 1.5
fermi_gap = kT * np.log(nc_cm3 / donors_cm3)
bending = barrier - fermi_gap
curvature = q * donors_cm3 * 1e6 / eps * 1e-18     # eV/nm^2
coulomb = q / (4 * np.pi * eps) * 1e9              # eV nm


def width_of(v):
    return np.sqrt(2 * v / curvature)


def mean_fraction(r):
    return 1 - 2 * r - 2 * r**2 * np.expm1(-1 / r)


def mean_formula(v, length):
    return v * mean_fraction(length / width_of(v))


width = width_of(bending)
field = 2 * bending / width                        # eV/nm


def parabola(z):
    return bending * (1 - z / width) ** 2 if z < width else 0.0


def mean_quadrature(length, power=1):
    return quad(lambda z: parabola(z)**power * np.exp(-z / length) / length,
                0, width, epsabs=1e-14, epsrel=1e-12)[0]


lengths = np.array([escape_soft,
                    escape_hard * np.cos(np.radians(tilt_deg)), escape_hard])
ratios = lengths / width

# ---------- test: parabola from summed Coulomb fields of donors ----------
# Each donor has an opposite image charge behind the metal plane z = 0.


def lateral_sum(z, zd):
    a2, b2 = (z - zd) ** 2, (z + zd) ** 2

    def ring(rho):
        r1, r2 = np.sqrt(rho**2 + a2), np.sqrt(rho**2 + b2)
        return rho * (b2 - a2) / (r1 * r2 * (r1 + r2))
    near = quad(ring, 0, 50, limit=200)[0]
    return 2 * np.pi * (near + quad(ring, 50, np.inf, limit=200)[0])


nodes, weights = np.polynomial.legendre.leggauss(8)
for depth in (4.0, 12.0, 20.0):
    drop = 0.0
    for lo, hi in ((0.0, depth), (depth, width)):
        for x, w in zip(nodes, weights):
            zd = 0.5 * (hi + lo) + 0.5 * (hi - lo) * x
            drop += 0.5 * (hi - lo) * w * lateral_sum(depth, zd)
    drop *= coulomb * donors_nm3
    assert abs(drop - (bending - parabola(depth))) < 1e-6

# ---------- test: closed mean against its defining integral ----------
means = np.array([mean_formula(bending, s) for s in lengths])
for s, m in zip(lengths, means):
    assert abs(m - mean_quadrature(s)) < 1e-10

# ---------- test: series stops at second order, remainder exponential ----
mp.mp.dps = 40
for r in (mp.mpf("0.02"), mp.mpf("0.05"), mp.mpf("0.2")):
    cuts = [mp.mpf(0)] + [k * r for k in (1, 3) if k * r < 1] + [mp.mpf(1)]
    cuts = sorted(set(cuts + [mp.mpf(k) / 10 for k in range(1, 10)]))
    dev = 1 - mp.quad(lambda u: (1 - u)**2 * mp.exp(-u / r) / r, cuts)
    rest = dev - 2 * r + 2 * r**2
    assert abs(rest / (2 * r**2 * mp.exp(-1 / r)) - 1) < mp.mpf("1e-8")

# ---------- test: long-escape limit 1/(3r) ----------
big = 200.0
long_limit = quad(lambda u: (1 - u)**2 * np.exp(-u / big) / big, 0, 1)[0]
assert abs(3 * big * long_limit - 1) < 2 / big
assert abs(mean_fraction(big) - long_limit) < 1e-9

# ---------- line spread from the moment recursion ----------


def moment(n, r):
    return -np.expm1(-1 / r) if n == 0 else 1 - n * r * moment(n - 1, r)


spreads = bending * np.sqrt([moment(4, r) - moment(2, r)**2 for r in ratios])
for s, sd in zip(lengths, spreads):
    direct = mean_quadrature(s, 2) - mean_quadrature(s)**2
    assert abs(sd**2 - direct) < 1e-10
small = 1e-3
small_var = moment(4, small) - moment(2, small)**2
assert abs(small_var / (4 * small**2) - 1) < 0.01

# ---------- inversion of a mean shift for the bending ----------
half_curv = curvature / 2


def invert_short(m, s):
    return half_curv * (s + np.sqrt(m / half_curv - s**2)) ** 2


data = [mean_quadrature(s) for s in lengths]
short_inv = np.array([invert_short(m, s) for m, s in zip(data, lengths)])
full_inv = np.array([brentq(lambda v: mean_formula(v, s) - m, 1e-3, 3.0,
                            xtol=1e-13) for m, s in zip(data, lengths)])
assert np.allclose(full_inv, bending, atol=1e-8)
predicted = -2 * bending * ratios**2 * np.exp(-1 / ratios) / (1 - ratios)
assert abs((short_inv[1] - bending) / predicted[1] - 1) < 0.05

# ---------- broadened spectrum: centroid and peak ----------
sigma = instrument_fwhm / (2 * np.sqrt(2 * np.log(2)))
gx, gw = np.polynomial.legendre.leggauss(200)
zs = 0.5 * width * (gx + 1)
shifts = np.append(bending * (1 - zs / width)**2, 0.0)
grid = np.linspace(-2.0, 3.0, 5001)
peaks = []
for s, m in zip(lengths, means):
    wts = np.append(0.5 * width * gw * np.exp(-zs / s) / s,
                    np.exp(-width / s))

    def line(e):
        return np.sum(wts * np.exp(-(e - shifts)**2 / (2 * sigma**2)))
    spectrum = np.array([line(e) for e in grid])
    assert abs(np.sum(grid * spectrum) / np.sum(spectrum) - m) < 1e-8
    top = grid[np.argmax(spectrum)]
    peaks.append(minimize_scalar(lambda e: -line(e), method="bounded",
                                 bounds=(top - 0.01, top + 0.01),
                                 options={"xatol": 1e-8}).x)
peaks = np.array(peaks)

# ---------- neglected: mobile electrons (Poisson-Boltzmann profile) ------


def slope(phi):
    x = max(phi, 0.0) / kT
    return -np.sqrt(2 * curvature * kT * max(x + np.expm1(-x), 0.0))


def boltzmann_mean(s):
    def rhs(z, y):
        w = np.exp(-z / s) / s
        phi = max(y[0], 0.0)
        return [slope(phi), phi * w, -np.expm1(-phi / kT) * w]
    sol = solve_ivp(rhs, (0, 25 * s), [bending, 0.0, 0.0], method="DOP853",
                    rtol=1e-9, atol=1e-12, max_step=s)
    assert sol.success
    return sol.y[1, -1], sol.y[2, -1]


pb_means = []
for s in lengths:
    m, charge = boltzmann_mean(s)
    # general identity: <phi> = phi(0) + L phi'(0) + L^2 <phi''>
    identity = bending + s * slope(bending) + s**2 * curvature * charge
    assert abs(m - identity) < 1e-6
    pb_means.append(m)
pb_means = np.array(pb_means)

# ---------- neglected: other effects ----------
b = 2 * np.exp(donor_depth / kT) / nc_cm3
free_cm3 = (-1 + np.sqrt(1 + 4 * b * donors_cm3)) / (2 * b)
ionization_shift = kT * np.log(donors_cm3 / free_cm3)
degeneracy_shift = kT * donors_cm3 / (np.sqrt(8) * nc_cm3)
hole_image = coulomb / (4 * lengths) * exp1(image_cutoff / lengths)
s0 = lengths[-1]
check = quad(lambda z: coulomb / (4 * z) * np.exp(-z / s0) / s0,
             image_cutoff, 40 * s0, limit=200)[0]
assert abs(check - hole_image[-1]) < 1e-8

# random donors: lateral integral of the squared pair potential
a, c = 6.0, 14.0
ring2 = quad(lambda p: p * (1 / np.hypot(p, a) - 1 / np.hypot(p, c))**2,
             0, np.inf, limit=200)[0]
assert abs(ring2 - np.log((a + c)**2 / (4 * a * c))) < 1e-6


def donor_noise(z):
    def f(zd):
        return np.log(max(z, zd)**2 / abs(z**2 - zd**2))
    total = quad(f, 0, z, limit=200)[0] + quad(f, z, width, limit=200)[0]
    return coulomb * np.sqrt(2 * np.pi * donors_nm3 * total)


noise = np.array([donor_noise(s) for s in lengths])
length_error = np.array([mean_formula(bending, 1.1 * s) for s in lengths])
length_error -= means

richardson = 4 * np.pi * const.m_e * q * const.k**2 / const.h**3 * 1e-4
j_sat = richardson * temperature**2 * np.exp(-barrier / kT)


def photovoltage(flux):
    return kT * np.log1p(flux * photon_energy / pair_energy * q / j_sat)


pv_weak, pv_focused = photovoltage(flux_weak), photovoltage(flux_focused)
lit_means = np.array([mean_formula(bending - pv_focused, s) for s in lengths])
image_lowering = np.sqrt(coulomb * field)
tunnel_energy = const.hbar / 2 * np.sqrt(
    donors_cm3 * 1e6 / (mass_tunnel * const.m_e * eps))

# ---------- output ----------


def row(label, values, digits=4):
    text = "  ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text}")


print("INPUTS (rough values, NiSi on n-type Si)")
row("temperature (K)", temperature, 0)
row("barrier (eV)", barrier, 2)
print(f"donor density (cm^-3): {donors_cm3:.1e}")
row("relative permittivity", eps_rel, 1)
row("density-of-states mass, tunnelling mass (m_e)",
    [mass_dos, mass_tunnel], 2)
row("donor depth (eV)", donor_depth, 3)
row("instrument FWHM (eV)", instrument_fwhm, 2)
row("hole-image cutoff (nm)", image_cutoff, 1)
row("photon energy, energy per pair (eV)", [photon_energy, pair_energy], 1)
print(f"fluxes (1/cm^2/s): {flux_weak:.0e}  {flux_focused:.0e}")
print("DEPLETION LAYER")
row("thermal energy kT (eV)", kT, 5)
print(f"conduction-band density of states (cm^-3): {nc_cm3:.3e}")
row("bulk E_C - E_F (eV)", fermi_gap)
row("band bending V (eV)", bending)
row("depletion width W (nm)", width, 2)
row("interface field (MV/cm)", 10 * field, 3)
print("COLUMNS: soft normal | hard tilted 60 deg | hard normal")
row("escape length L (nm)", lengths, 1)
row("r = L/W", ratios)
row("mean shift (eV)", means)
row("deviation V - mean (eV)", bending - means)
row("first-order term 2rV (eV)", 2 * ratios * bending)
row("second-order term -2r^2 V (eV)", -2 * ratios**2 * bending)
row("exponential term (eV)", 2 * ratios**2 * bending * np.exp(-1 / ratios), 6)
row("signal fraction from beyond W", np.exp(-1 / ratios), 5)
row("standard deviation of shift (eV)", spreads)
row("peak shift after broadening (eV)", peaks)
row("peak minus mean (eV)", peaks - means)
row("V recovered, exponential dropped (eV)", short_inv)
row("V recovered, full relation (eV)", full_inv)
print("FRACTION mean/V: r, exact, two-term form")
for r in (0.05, 0.1, 0.2, 0.5, 1.0):
    print(f"  {r:.2f}  {mean_fraction(r):.5f}  {1 - 2*r + 2*r*r:.5f}")
print("NEGLECTED EFFECTS (same columns where three values)")
row("mobile electrons, change of mean (meV)", 1e3 * (pb_means - means), 2)
row("core-hole image, change of mean (meV)", 1e3 * hole_image, 1)
row("10% longer L, change of mean (meV)", 1e3 * length_error, 1)
row("random donors, rms spread at z = L (meV)", 1e3 * noise, 1)
row("incomplete ionization, drop of V (meV)", 1e3 * ionization_shift, 2)
row("degeneracy, rise of V (meV)", 1e3 * degeneracy_shift, 2)
print(f"thermionic saturation current (A/cm^2): {j_sat:.2e}")
row("photovoltage bound, weak beam (meV)", 1e3 * pv_weak, 2)
row("photovoltage bound, focused beam (meV)", 1e3 * pv_focused, 1)
row("mean shift at focused-beam bound (eV)", lit_means)
row("image-force lowering of transport barrier (meV)",
    1e3 * image_lowering, 1)
row("tunnelling energy E00 (meV)", 1e3 * tunnel_energy, 1)
print("success")
```

It prints:

```
INPUTS (rough values, NiSi on n-type Si)
temperature (K): 300
barrier (eV): 0.67
donor density (cm^-3): 1.0e+18
relative permittivity: 11.7
density-of-states mass, tunnelling mass (m_e): 1.08  0.19
donor depth (eV): 0.045
instrument FWHM (eV): 0.40
hole-image cutoff (nm): 0.3
photon energy, energy per pair (eV): 6000.0  3.6
fluxes (1/cm^2/s): 1e+10  1e+15
DEPLETION LAYER
thermal energy kT (eV): 0.02585
conduction-band density of states (cm^-3): 2.816e+19
bulk E_C - E_F (eV): 0.0863
band bending V (eV): 0.5837
depletion width W (nm): 27.47
interface field (MV/cm): 0.425
COLUMNS: soft normal | hard tilted 60 deg | hard normal
escape length L (nm): 3.0  5.0  10.0
r = L/W: 0.1092  0.1820  0.3640
mean shift (eV): 0.4701  0.4098  0.3035
deviation V - mean (eV): 0.1136  0.1740  0.2802
first-order term 2rV (eV): 0.1275  0.2125  0.4249
second-order term -2r^2 V (eV): -0.0139  -0.0387  -0.1547
exponential term (eV): 0.000001  0.000159  0.009913
signal fraction from beyond W: 0.00011  0.00411  0.06409
standard deviation of shift (eV): 0.1006  0.1409  0.1849
peak shift after broadening (eV): 0.4870  0.4452  0.3524
peak minus mean (eV): 0.0168  0.0355  0.0488
V recovered, exponential dropped (eV): 0.5837  0.5835  0.5681
V recovered, full relation (eV): 0.5837  0.5837  0.5837
FRACTION mean/V: r, exact, two-term form
  0.05  0.90500  0.90500
  0.10  0.82000  0.82000
  0.20  0.67946  0.68000
  0.50  0.43233  0.50000
  1.00  0.26424  1.00000
NEGLECTED EFFECTS (same columns where three values)
mobile electrons, change of mean (meV): 2.85  4.61  7.22
core-hole image, change of mean (meV): 18.7  14.1  9.1
10% longer L, change of mean (meV): -9.8  -13.3  -15.5
random donors, rms spread at z = L (meV): 23.2  29.4  39.4
incomplete ionization, drop of V (meV): 6.97
degeneracy, rise of V (meV): 0.32
thermionic saturation current (A/cm^2): 6.01e-05
photovoltage bound, weak beam (meV): 1.12
photovoltage bound, focused beam (meV): 217.2
mean shift at focused-beam bound (eV): 0.2794  0.2364  0.1670
image-force lowering of transport barrier (meV): 72.3
tunnelling energy E00 (meV): 12.5
success
```
